**Equal densities, unequal currents: charging by a neutralized ion beam**

At equal ion and electron density $n$, an uncharged surface at plasma potential receives $J=en[(1+\gamma)v_b-\bar v/4]$, where $v_b$ is the ion speed, $\bar v$ the mean electron speed and $\gamma$ the secondary-electron yield per ion. The program asserts the flux and barrier formulas against velocity integrals, and the electron-to-ion flux ratio against a count of randomly placed particles. It finds the zero-current electron temperature by root finding for two ion species and compares it with the derived formula. Direct time integration is compared with the closed charging solutions for hot and cold electrons, and the tunnelling formula with a numerical sum over energies. For a 30 keV arsenic beam, $\gamma=0.3$ and a wide film on 10 nm of oxide, the output shows a floating voltage of −3.8 V with 10 eV electrons. With 0.3 eV electrons the film charges positively and reaches 8 V in 19 ms, with the plasma potential held fixed and with slow ions and electron drift left out. Together these two effects can stop the charging well below 8 V. Further lines size sheath-edge depletion, electron reflection, slow ions, tunnelling and silicon band bending.

## Numerical check

```python
"""
Result under test: equal ion and electron densities do not imply zero current.
For beam speed vb, electron temperature T (eV), secondary yield gamma:
    J = e*n*((1+gamma)*vb - mean_electron_speed/4)
at an uncharged surface. V is surface minus plasma potential in volts.
The program also tests charging of an insulated film and sizes omissions.
All internal quantities are SI except temperatures and energies given in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson, solve_ivp
from scipy.optimize import brentq
from scipy.special import erf

e, me, eps0 = const.e, const.m_e, const.epsilon_0
hbar, kB, amu = const.hbar, const.k, const.atomic_mass

# Chosen example parameters
ion_mass = 74.92 * amu
beam_energy = 30000.0
beam_current = 0.010
beam_area = 50e-4
gamma = 0.3
secondary_T = 2.0
cold_T, hot_T = 0.3, 10.0
oxide_thickness = 10e-9
oxide_permittivity = 3.9
dose = 1e19
target_field = 8e8

vb = np.sqrt(2 * e * beam_energy / ion_mass)
jb = beam_current / beam_area
density = jb / (e * vb)
beam_radius = np.sqrt(beam_area / np.pi)
cap = oxide_permittivity * eps0 / oxide_thickness
dose_time = dose * e / jb


def random_current(T):
    return e * density * np.sqrt(8 * e * T / (np.pi * me)) / 4


def flux_integral(barrier, T):
    """Normalized one-sided Maxwellian flux above a normal-energy barrier."""
    lower = np.sqrt(2 * max(barrier, 0.0) / T)
    return quad(lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi),
                lower, np.inf, epsabs=1e-12, epsrel=1e-10)[0]


def electron_current(V, T):
    return e * density * np.sqrt(e * T / me) * flux_integral(-V, T)


def net_current(V, T):
    escape = flux_integral(V, secondary_T) / flux_integral(0, secondary_T)
    return jb * (1 + gamma * escape) - electron_current(V, T)


# Velocity integrals against the flux and barrier formulas
for T in (cold_T, hot_T):
    for V in (-4.0, -0.7, 0.0, 3.0):
        formula = random_current(T) * np.exp(min(V, 0) / T)
        assert np.isclose(electron_current(V, T), formula,
                          rtol=1e-7, atol=1e-9)
for V in (0.5, 2.0, 8.0):
    escaped = flux_integral(V, secondary_T) / flux_integral(0, secondary_T)
    assert np.isclose(escaped, np.exp(-V / secondary_T), rtol=1e-7)

# Count particles from initially neutral, equally populated volumes
rng = np.random.default_rng(1729)
particle_count = 2000000
counted_ratios = []
for T in (cold_T, hot_T):
    sigma = np.sqrt(e * T / me)
    length = 6 * max(sigma, vb)
    ion_x = -length * rng.random(particle_count)
    electron_x = -length * rng.random(particle_count)
    electron_v = sigma * rng.standard_normal(particle_count)
    ions_hit = np.count_nonzero(ion_x + vb > 0)
    electrons_hit = np.count_nonzero(electron_x + electron_v > 0)
    ratio = electrons_hit / ions_hit
    assert abs(ratio / (random_current(T) / jb) - 1) < 0.02
    counted_ratios.append(ratio)

# Balance temperature from velocity integrals, for two ion species
balance_T = 4 * np.pi * (1 + gamma)**2 * me / ion_mass * beam_energy
for mass, energy in ((ion_mass, beam_energy), (11.009 * amu, 5000.0)):
    speed = np.sqrt(2 * e * energy / mass)
    root = brentq(lambda T: (1 + gamma) * speed
                  - np.sqrt(e * T / me) * flux_integral(0, T), 0.01, 100)
    formula = 4 * np.pi * (1 + gamma)**2 * me / mass * energy
    assert np.isclose(root, formula, rtol=1e-7)
assert net_current(0, cold_T) > 0 > net_current(0, hot_T)

# Bare-beam potential from a two-dimensional sum of logarithmic sources
bare_drop = beam_current / (4 * np.pi * eps0 * vb)
radii = (np.arange(600) + 0.5) / 600
angles = 2 * np.pi * (np.arange(600) + 0.5) / 600
r, angle = np.meshgrid(radii, angles, indexing="ij")
distance = np.sqrt(1 + r*r - 2*r*np.cos(angle))
average = np.sum((np.log(distance) - np.log(r)) * r) / np.sum(r)
summed_drop = beam_current / (2 * np.pi * eps0 * vb) * average
assert np.isclose(summed_drop, bare_drop, rtol=0.003)

# Hot electrons: direct time integration against the closed solution
positive_current = (1 + gamma) * jb
hot_ratio = random_current(hot_T) / positive_current
floating_V = -hot_T * np.log(hot_ratio)
floating_root = brentq(lambda V: net_current(V, hot_T), -30, 0)
assert np.isclose(floating_root, floating_V, atol=1e-6)
tau = cap * hot_T / positive_current


def hot_voltage(time):
    return -hot_T * np.log(hot_ratio + (1-hot_ratio)*np.exp(-time/tau))


times = np.linspace(0, 5 * tau, 16)
hot_run = solve_ivp(lambda t, y: [net_current(y[0], hot_T) / cap],
                    (0, times[-1]), [0], t_eval=times,
                    rtol=1e-7, atol=1e-9)
assert hot_run.success
assert np.allclose(hot_run.y[0], hot_voltage(times), atol=2e-5)

# Cold electrons: positive charging and the absence of a sheath balance
a = jb - random_current(cold_T)
b = gamma * jb


def positive_time(V):
    log_part = np.log((a + b*np.exp(-V/secondary_T)) / (a+b))
    return cap * (V/a + secondary_T/a*log_part)


target_V = target_field * oxide_thickness
cold_time = positive_time(target_V)
cold_run = solve_ivp(lambda t, y: [net_current(y[0], cold_T) / cap],
                     (0, cold_time), [0], rtol=1e-7, atol=1e-9)
assert cold_run.success
assert np.isclose(cold_run.y[0, -1], target_V, atol=2e-5)
assert min(net_current(V, cold_T) for V in np.linspace(-5, 30, 71)) >= a

# Sheath-edge neutrality with lost electrons and accelerated secondaries
def edge_density(eta):
    return (1 + erf(np.sqrt(eta))) / 2


for eta in (0.2, 0.7):
    direct = quad(lambda u: np.exp(-u*u/2)/np.sqrt(2*np.pi),
                  -np.sqrt(2*eta), np.inf)[0]
    assert np.isclose(direct, edge_density(eta), rtol=1e-7)


def secondary_density(eta):
    def inverse_speed(x):
        energy = secondary_T*x + hot_T*eta
        return np.exp(-x) / np.sqrt(2*e*energy/me)
    return gamma * vb * quad(inverse_speed, 0, np.inf)[0]


def edge_balance(eta):
    reservoir = (1-secondary_density(eta)) / edge_density(eta)
    return reservoir*random_current(hot_T)*np.exp(-eta)-positive_current


edge_eta = brentq(edge_balance, 0.05, 3)
edge_floating_V = -hot_T * edge_eta
reflection = 0.2
reflected_V = -hot_T * np.log(hot_ratio * (1-reflection))

# Charge-exchange ions: uniform production and radial loss at full sound speed.
# This is a lower estimate of their density: a slow minority among fast ions
# leaves below sound speed and accumulates. The cold flux ratio with drift
# then rises to about 1.1, so the value below 1 holds only for this loss speed.
pressure_torr, gas_temperature = 1e-5, 300.0
cross_section = 1e-19
gas_density = pressure_torr*const.torr/(kB*gas_temperature)
slow_fraction = []
for T in (cold_T, hot_T):
    sound = np.sqrt(e*T/(28*amu))
    slow_fraction.append(gas_density*cross_section*vb*beam_radius/(2*sound))
drift_ratio = np.sqrt(e*cold_T/me) / vb
combined_ratio = drift_ratio * (1+slow_fraction[0])
assert combined_ratio < 1

# Fowler-Nordheim tunnelling, tested by barrier and energy integrals
barrier_eV, oxide_mass = 3.1, 0.42*me


def tunnel_current(field):
    phi = barrier_eV*e
    prefactor = e**3*me/(16*np.pi**2*hbar*oxide_mass*phi)
    slope = 4*np.sqrt(2*oxide_mass)*phi**1.5/(3*e*hbar)
    return prefactor*field**2*np.exp(-slope/field)


def barrier_action(depth_eV):
    barrier = barrier_eV+depth_eV
    width = barrier/target_field
    scale = 2*width*np.sqrt(2*oxide_mass*e*barrier)/hbar
    return scale*quad(lambda s: np.sqrt(1-s), 0, 1)[0]


depth = np.linspace(0, 1.5, 401)
transmission = np.exp(-np.array([barrier_action(x) for x in depth]))
tunnel_direct = (e*me/(2*np.pi**2*hbar**3)*e**2
                 * simpson(depth*transmission, x=depth))
# The analytic result keeps only the linear energy term in the action.
assert np.isclose(tunnel_direct, tunnel_current(target_field), rtol=0.06)
clamp_field = brentq(lambda F: tunnel_current(F)
                     - net_current(F*oxide_thickness, cold_T), 5e8, 1.2e9)
clamp_V = clamp_field*oxide_thickness
clamp_current = tunnel_current(clamp_field)
through_charge = clamp_current*(dose_time-positive_time(clamp_V))
hot_field = abs(edge_floating_V)/oxide_thickness
band_bending = 2*kB*300/e*np.log(1e17/1e10)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Arsenic beam energy", beam_energy/1000, "keV")
show("Beam current", beam_current*1000, "mA")
show("Beam area", beam_area*1e4, "cm2")
show("Beam radius", beam_radius*100, "cm")
show("Ion speed", vb/1000, "km/s")
show("Ion current density", jb*0.1, "mA/cm2")
show("Ion density = electron density", density*1e-6, "cm^-3")
show("Bare-beam centre-to-edge potential", bare_drop, "V")
show("Secondary yield per ion", gamma)
show("Secondary-electron temperature", secondary_T, "eV")
show("Zero-current electron temperature", balance_T, "eV")
for name, T, counted in (("Cold", cold_T, counted_ratios[0]),
                         ("Hot", hot_T, counted_ratios[1])):
    show(name+" electron temperature", T, "eV")
    show(name+" mean electron speed", np.sqrt(8*e*T/(np.pi*me))/1000, "km/s")
    show(name+" electron/ion flux ratio", random_current(T)/jb)
    show(name+" ratio from particle count", counted)
    show(name+" initial net current", net_current(0,T)*0.1, "mA/cm2")
    show(name+" Debye length", np.sqrt(eps0*T/(density*e))*1000, "mm")
show("Oxide thickness", oxide_thickness*1e9, "nm")
show("Oxide relative permittivity", oxide_permittivity)
show("Oxide capacitance", cap*100, "uF/cm2")
show("Hot current ratio r", hot_ratio)
show("Hot charging time constant", tau*1000, "ms")
show("Hot surface voltage after one time constant", hot_voltage(tau), "V")
show("Hot floating voltage", floating_V, "V")
show("Hot oxide field magnitude", abs(floating_V)/oxide_thickness/1e8, "MV/cm")
show("Hot stored charge density", cap*floating_V*100, "uC/cm2")
show("Plasma potential for zero hot oxide voltage", -floating_V, "V")
show("Cold target field", target_field/1e8, "MV/cm")
show("Cold target voltage", target_V, "V")
show("Cold time to target", cold_time*1000, "ms")
show("Cold net current with all secondaries returned", a*0.1, "mA/cm2")
show("Implant dose", dose*1e-4, "cm^-2")
show("Implanted ion charge", dose*e*100, "uC/cm2")
show("Continuous implant time", dose_time, "s")
show("Hot floating voltage with edge neutrality", edge_floating_V, "V")
show("Electron reflection used for sizing", reflection)
show("Hot floating voltage with reflection alone", reflected_V, "V")
show("Cold slow-ion/beam density for loss at full sound speed", slow_fraction[0])
show("Hot slow-ion/beam density for loss at full sound speed", slow_fraction[1])
show("Cold drifting-electron/ion flux ratio", drift_ratio)
show("Cold ratio with drift and slow ions lost at full sound speed", combined_ratio)
show("Hot tunnel/beam current at edge-corrected field",
     tunnel_current(hot_field)/jb)
show("Cold tunnel/beam current at target", tunnel_current(target_field)/jb)
show("Cold tunnelling clamp field", clamp_field/1e8, "MV/cm")
show("Cold charge through oxide after clamp", through_charge*100, "uC/cm2")
show("Fractional ion-speed change in hot sheath",
     abs(floating_V)/(2*beam_energy))
show("Silicon band bending estimate, 1e17 cm^-3, 300 K", band_bending, "V")
print("every check passed")
```

It prints:

```
Arsenic beam energy: 30 keV
Beam current: 10 mA
Beam area: 50 cm2
Beam radius: 3.989 cm
Ion speed: 278 km/s
Ion current density: 0.2 mA/cm2
Ion density = electron density: 4.491e+07 cm^-3
Bare-beam centre-to-edge potential: 323.3 V
Secondary yield per ion: 0.3
Secondary-electron temperature: 2 eV
Zero-current electron temperature: 4.665 eV
Cold electron temperature: 0.3 eV
Cold mean electron speed: 366.6 km/s
Cold electron/ion flux ratio: 0.3297
Cold ratio from particle count: 0.3295
Cold initial net current: 0.1941 mA/cm2
Cold Debye length: 0.6076 mm
Hot electron temperature: 10 eV
Hot mean electron speed: 2116 km/s
Hot electron/ion flux ratio: 1.903
Hot ratio from particle count: 1.895
Hot initial net current: -0.1207 mA/cm2
Hot Debye length: 3.508 mm
Oxide thickness: 10 nm
Oxide relative permittivity: 3.9
Oxide capacitance: 0.3453 uF/cm2
Hot current ratio r: 1.464
Hot charging time constant: 13.28 ms
Hot surface voltage after one time constant: -2.572 V
Hot floating voltage: -3.812 V
Hot oxide field magnitude: 3.812 MV/cm
Hot stored charge density: -1.316 uC/cm2
Plasma potential for zero hot oxide voltage: 3.812 V
Cold target field: 8 MV/cm
Cold target voltage: 8 V
Cold time to target: 18.74 ms
Cold net current with all secondaries returned: 0.1341 mA/cm2
Implant dose: 1e+15 cm^-2
Implanted ion charge: 160.2 uC/cm2
Continuous implant time: 0.8011 s
Hot floating voltage with edge neutrality: -4.984 V
Electron reflection used for sizing: 0.2
Hot floating voltage with reflection alone: -1.581 V
Cold slow-ion/beam density for loss at full sound speed: 0.1755
Hot slow-ion/beam density for loss at full sound speed: 0.0304
Cold drifting-electron/ion flux ratio: 0.8263
Cold ratio with drift and slow ions lost at full sound speed: 0.9714
Hot tunnel/beam current at edge-corrected field: 1.299e-10
Cold tunnel/beam current at target: 0.02893
Cold tunnelling clamp field: 8.864 MV/cm
Cold charge through oxide after clamp: 105.1 uC/cm2
Fractional ion-speed change in hot sheath: 6.354e-05
Silicon band bending estimate, 1e17 cm^-3, 300 K: 0.8334 V
every check passed
```
